Why a uniform cap cancels from the Si 2p oxide-thickness ratio

In a model of 1.2 nm of SiO2 on silicon, a 2 nm cap of HfO2 cuts the oxide part of the Si 2p photoelectron signal from 0.308 to 0.101, in units of the signal of bare thick silicon. The elemental part falls from 0.658 to 0.217. Two thirds of each signal is lost, yet their ratio is 0.468 before and after. With a 4 nm cap both signals fall to about 11% of their uncapped values, and the ratio is still 0.468. The oxide thickness can therefore be found without knowing the cap thickness, under conditions that the following theorem states.

**Setting and assumptions**

Depth z is measured downward from the outer surface. The cap has thickness t, the oxide below it has thickness d, and the silicon below that is so thick that no electron from its far side escapes. Detected electrons leave at an angle θ from the surface normal, and μ = cos θ. The attenuation lengths in cap, oxide and silicon are λ_c, λ_o and λ_s, measured along the electron's path.

The assumptions are these.

(a) The layers are flat, sharp and laterally uniform. The cap contains no silicon and does not alter the oxide.

(b) Electrons travel in straight lines. One that loses energy leaves its peak and is no longer counted.

(c) The X-ray flux is uniform over the depth from which electrons escape. The analysed area, the exposure and the detector efficiency are the same for both components.

(d) The oxide and elemental peaks have been separated correctly. Their areas are I_ox and I_el, and R = I_ox/I_el.

(e) In each layer that both kinds of electron cross, they have the same attenuation length. The lengths of different layers may differ.

Let s_o and s_s be the numbers of peak electrons produced toward the detector per unit volume of oxide and of silicon. Factors common to both signals, such as area and detector efficiency, are absorbed in them.

**Theorem.** Under (a) to (e), R does not depend on t or λ_c, and

R = R0 [exp(d/(λ_o μ)) − 1],

d = λ_o μ ln(1 + R/R0),

where R0 = s_o λ_o/(s_s λ_s).

**Lemma 1 (escape).** An electron produced at depth z escapes without loss with probability

P(z) = exp[−∫₀ᶻ dz′/(λ(z′) μ)].

Proof. A slice of thickness dz is crossed along a slanted path of length dz/μ. The probability of loss in it is this length divided by λ, which is dz/(λμ). An electron that starts deeper by dz must first survive the extra slice and then escape from depth z:

P(z + dz) = P(z) [1 − dz/(λμ)].

Subtracting P(z) and dividing by P(z) dz gives

d ln P/dz = −1/(λμ).

Integration from the surface, where P(0) = 1, gives the result. ∎

**Lemma 2 (the two signals).** Define the transmissions of the cap and of the whole oxide by

A = exp[−t/(λ_c μ)], B = exp[−d/(λ_o μ)].

Then

I_ox = A s_o λ_o μ (1 − B),

I_el = A s_s λ_s μ B.

Proof. Let x be the depth below the top of the oxide. An electron from there crosses a thickness x of oxide and the whole cap, so Lemma 1 gives P = A exp[−x/(λ_o μ)]. Summing over the oxide,

I_ox = s_o A ∫₀ᵈ exp[−x/(λ_o μ)] dx.

The integrand has the antiderivative −λ_o μ exp[−x/(λ_o μ)]. Its value at d minus its value at 0 is −λ_o μ B + λ_o μ = λ_o μ(1 − B), which gives the first formula.

Now let y be the depth below the top of the silicon. An electron from there crosses y of silicon, all the oxide and all the cap, so P = A B exp[−y/(λ_s μ)]. Therefore

I_el = s_s A B ∫₀^∞ exp[−y/(λ_s μ)] dy = s_s A B λ_s μ. ∎

**Proof of the theorem.** Divide the two signals. The factors A and μ appear once above and once below, and cancel:

R = [s_o λ_o/(s_s λ_s)] (1 − B)/B = R0 (1/B − 1).

Since 1/B = exp[d/(λ_o μ)], this is the stated ratio. Dividing by R0 and adding 1 gives 1 + R/R0 = exp[d/(λ_o μ)]. The logarithm, multiplied by λ_o μ, gives d. ∎

The physical reason is that all the Si 2p electrons start below the cap. Each must cross the whole of it, whichever layer it came from. The oxide does not cancel in this way, because it is a source as well as an absorber: elemental electrons cross all of it, and oxide electrons cross a part.

The constant R0 has a direct meaning. For a very thick bare oxide, A = 1 and B → 0, so I_ox → s_o λ_o μ. For bare silicon, A = B = 1 and I_el = s_s λ_s μ. The quotient of these two signals, taken at the same angle and exposure, is R0.

**The numbers of the example**

The parameters are rough typical values for a hafnia-capped gate stack measured with Al Kα X-rays: t = 2.0 nm, d = 1.2 nm, λ_c = 2.2 nm, λ_o = 3.5 nm, λ_s = 3.0 nm, R0 = 0.90 and θ = 35°, so μ = 0.81915. Then

λ_o μ = 3.5 × 0.81915 = 2.867 nm,

B = exp(−1.2/2.867) = 0.658,

A = exp[−2.0/(2.2 × 0.81915)] = 0.330,

R = 0.90 × (1/0.658 − 1) = 0.468.

The inverse formula returns d = 2.867 nm × ln(1 + 0.46778/0.90) = 1.200 nm. Direct sums of the escape probability over a fine depth grid gave the same ratio for caps of 0, 1, 2 and 4 nm. A separate simulation of random straight electron paths through the 2 nm cap gave R = 0.4673 ± 0.0007, in agreement with 0.4678.

**Remark 1 (thin and thick oxides).** If d is much smaller than λ_o μ, the exponential may be expanded to first order, and

R ≈ R0 d/(λ_o μ).

The ratio then measures thickness linearly. If d is much larger than λ_o μ, R grows as R0 exp[d/(λ_o μ)]. This growth comes from the vanishing elemental signal in the denominator, and the measurement finally fails for lack of elemental counts.

**Remark 2 (layered or graded caps).** If λ varies with depth inside the cap, Lemma 1 gives A = exp[−∫dz/(λ(z)μ)] over the cap. Nothing else in the proof changes. A cap of several uniform layers cancels too, provided that none contains silicon and both components share the length at each depth.

**Which equal lengths are needed**

Assumption (e) does two separate jobs. Let the oxide electrons have length λ_o′ in the oxide, while the elemental electrons keep λ_o. The integral for I_ox then contains λ_o′, and

R = [s_o λ_o′/(s_s λ_s)] {1 − exp[−d/(λ_o′ μ)]} exp[d/(λ_o μ)].

The cap is still absent. Sharing in the cap is what cancels the cap; sharing in the oxide is what gives the simple inverse for d. In the silicon the question does not arise, because no oxide electron crosses it.

With λ_o′ made 30% shorter than λ_o, and the source strengths held fixed, R is 0.431 both with and without the cap. The unmodified inverse, with R0 kept at 0.90, would turn this into 2.867 nm × ln(1 + 0.431/0.90) = 1.12 nm instead of 1.20 nm. Independence of the cap is thus no proof that the inferred thickness is right.

**Proposition 1 (unequal lengths in the cap).** Let the lengths in the cap be λ_c for elemental electrons and λ_c(1 − ε) for oxide electrons, with the rest of the stack unchanged. Then

R_capped/R_bare = exp{−(t/μ) [1/(λ_c(1 − ε)) − 1/λ_c]},

and for small shifts the inferred thickness changes by

δd ≈ −t (λ_o/λ_c)(1 − B) ε.

Proof. The two cap transmissions no longer cancel, and their quotient is the first formula. The bracket equals ε/[λ_c(1 − ε)], which is ε/λ_c to first order. Hence

δR/R ≈ −tε/(λ_c μ).

Differentiating d = λ_o μ ln(1 + R/R0) gives δd = λ_o μ δR/(R0 + R). From the theorem, R0 + R = R0/B and R = R0(1 − B)/B, so R/(R0 + R) = 1 − B and

δd = λ_o μ (1 − B) δR/R.

Inserting δR/R cancels μ and gives the result. ∎

The lengths do differ slightly, because the two peaks have different energies. With rough binding energies of 99 and 103 eV and a photon energy of 1487 eV, the kinetic energies are 1388 and 1384 eV. If λ varies as the kinetic energy to the power 0.75, a rough law for this range, then ε = 1 − (1384/1388)^0.75 = 0.00216. The thickness shift is

δd ≈ −2.0 nm × (3.5/2.2) × 0.342 × 0.00216 = −0.0024 nm.

This is 0.2% of the oxide thickness. The sign is negative because the cap removes slightly more of the slower oxide electrons.

**Proposition 2 (averages over areas or angles).** Suppose that the signal is a sum over parts of the surface with different A and B. Let ⟨ ⟩ denote the average weighted by area. Then

1 + R/R0 = ⟨A⟩/⟨AB⟩,

and the cap leaves R unchanged if and only if ⟨AB⟩ = ⟨A⟩⟨B⟩.

Proof. The parts are taken to be much wider than the layers are thick, so that paths crossing from one part to another can be neglected. Lemma 2 holds in each part, and the summed signals give

R = R0 ⟨A(1 − B)⟩/⟨AB⟩ = R0 [⟨A⟩/⟨AB⟩ − 1].

Without a cap, A = 1 everywhere and 1 + R/R0 = 1/⟨B⟩. The two expressions agree when ⟨A⟩/⟨AB⟩ = 1/⟨B⟩, which is the stated condition. ∎

Lateral uniformity of the cap is therefore sufficient but not necessary. If the oxide is uniform, B is a constant and leaves the average, so even a patchy cap cancels. Equal areas with 1 and 3 nm of cap on 1.2 nm of oxide still give d = 1.200 nm.

Thicknesses that vary together are different. The sign of the effect follows from the identity

⟨AB⟩ − ⟨A⟩⟨B⟩ = ½ Σᵢ Σⱼ wᵢ wⱼ (Aᵢ − Aⱼ)(Bᵢ − Bⱼ),

where the weights w sum to 1. To verify it, multiply out the brackets: the terms AᵢBᵢ and AⱼBⱼ each sum to ⟨AB⟩, and the two mixed terms each sum to −⟨A⟩⟨B⟩. If the cap is thin where the oxide is thin, the two brackets have the same sign. Then ⟨AB⟩ exceeds ⟨A⟩⟨B⟩, and the cap lowers R. It gives more weight to the places with little oxide.

Take two equal areas, one with 1.0 nm of oxide under 1 nm of cap, the other with 1.4 nm under 3 nm. The transmissions are A = 0.574 and 0.189, and B = 0.706 and 0.614. Hence

⟨A⟩ = 0.382, ⟨AB⟩ = 0.261,

d = 2.867 nm × ln(⟨A⟩/⟨AB⟩) = 1.09 nm.

Without the cap the same oxide gives 1.19 nm, so the cap shifts the result by −0.10 nm, or 8%. When each cap thickness is equally common over each oxide thickness, the capped result returns to 1.19 nm. That this is slightly below the mean thickness of 1.20 nm has nothing to do with the cap: the ratio averages B, which is a convex function of d, and not d itself.

**Remark 3 (finite acceptance).** A detector that accepts a cone of directions also takes an average. At each μ the signals of Lemma 2 carry a factor μ, so Proposition 2 applies with weights proportional to μ times the solid angle. Both A and B increase with μ, since steeper paths are shorter. The identity then shows that the cap lowers R: it favours directions nearer the normal, for which the ratio is smaller.

For a uniformly accepting cone of half-angle 10° about θ = 35°, the mean of μ, weighted by the total signal, rises from 0.816 to 0.819 when the cap is added. The ratio falls by 0.5%, which corresponds to −0.005 nm. Cancellation at each single angle does not guarantee cancellation in the sum over angles.

**Remark 4 (elastic scattering).** Electrons are also deflected without losing appreciable energy, which breaks assumption (b). To estimate the effect, the lengths 2.2, 3.5 and 3.0 nm were kept as lengths for energy loss, and isotropic scattering was added with rough transport lengths of 6, 30 and 25 nm in HfO2, SiO2 and Si. In this simulation the capped ratio is (5.7 ± 0.1)% higher than the bare ratio, where scattering acts in both cases. The error is statistical. Applied to the example's R, this change shifts the inferred thickness by +0.056 nm, or nearly 5%. This is the change due to the cap alone; at fixed source strengths, scattering also raises the bare ratio itself from 0.468 to about 0.51.

The simulation gives the size of this change but does not separate its causes. The estimate omits diffraction in the silicon crystal and the angular dependence of photoemission, and its size depends on the rough transport lengths and on the assumption of isotropic scattering. Real deflections are mostly through small angles. With the same transport lengths and a forward-peaked, screened-Rutherford angular distribution, the capped ratio at θ = 35° is about 16% higher than the bare ratio, a shift of about +0.15 nm, so the isotropic value is not an upper limit. The sign depends on the angle: at θ = 55° the cap lowers the ratio, by about 2% for isotropic and about 17% for forward-peaked scattering, and the reduction is larger still at 70°.

**Remark 5 (what the cap costs).** The cap cancels from the ratio but not from its precision. For independent Poisson counts N_ox and N_el, with small fluctuations and no background, the relative variance of R is 1/N_ox + 1/N_el. The relation δd = λ_o μ(1 − B) δR/R then gives the standard deviation

σ_d = λ_o μ (1 − B) √(1/N_ox + 1/N_el).

At fixed exposure both counts are multiplied by A, so σ_d grows by 1/√A = exp[t/(2λ_c μ)]. With 100000 elemental counts from the bare stack, the oxide gives 46800 counts and

σ_d = 2.867 nm × 0.342 × √(1/46800 + 1/100000) = 0.0055 nm.

Under the 2 nm cap this becomes 0.0096 nm, larger by the factor 1.74. As t grows, the predicted ratio stays finite while the counts needed to measure it disappear.

**Remark 6 (a real gate stack).** An oxide of about 1 nm under about 2 nm of hafnia is in the regime of high-permittivity transistor gates, and the parameters used here are rough values for that regime. Of the shifts in the inferred thickness that the cap causes, as sized above, those from thicknesses that vary together and from elastic scattering are the largest: −0.10 nm for the assumed pattern and +0.056 nm for isotropic scattering with the assumed transport lengths, rising to about +0.15 nm for forward-peaked scattering at the same angle. The assumed pattern is a strong one: caps of 1.8 and 2.2 nm over oxides of 1.1 and 1.3 nm give only −0.011 nm. The energy difference and a cone of 10° half-angle contribute a few thousandths of a nanometre; wider cones contribute more, about −0.02 nm at 20° and −0.05 nm at 30°. Under a heavy-element cap the cancellation is therefore only approximate. The absolute scale is a separate matter. With R0 and R held fixed, d is proportional to λ_o, so a 10% error in λ_o gives a 10% error in d, here 0.12 nm, with or without a cap. An R0 too large by 10% lowers d by 0.09 nm. R0 should be measured as the quotient described above: taking s_o/s_s as the ratio of silicon atom densities, about 0.44, would give about 0.52 instead of 0.90.

Real stacks can also break assumptions (a) and (d) in ways not sized here. Hafnium and silicon oxides may mix at their interface, which puts silicon into the cap, and deposition or heating may thicken the oxide. In the second case the ratio changes because d has changed, and the cap itself still cancels. Energy-loss structure under the peaks may also upset their separation. The remaining values are in the numerical output below.

Computed values

```
INPUTS (rough typical values)
cap thickness = 2.0 nm; oxide thickness = 1.2 nm
attenuation lengths HfO2, SiO2, Si = [2.2 3.5 3. ] nm
R0 = 0.90; emission angle = 35 deg; cosine = 0.81915
source strength oxide/element = 0.7714
IDEAL MODEL (signals relative to bare thick silicon)
cap transmission A = 0.32963; oxide transmission B = 0.65800
ratio from formula = 0.46778
cap 0.0 nm: oxide = 0.30780, element = 0.65800, R = 0.46778, d = 1.2000 nm
cap 1.0 nm: oxide = 0.17672, element = 0.37778, R = 0.46778, d = 1.2000 nm
cap 2.0 nm: oxide = 0.10146, element = 0.21689, R = 0.46778, d = 1.2000 nm
cap 4.0 nm: oxide = 0.03344, element = 0.07149, R = 0.46778, d = 1.2000 nm
Monte Carlo, no elastic scattering: R = 0.46732 +/- 0.00065
OXIDE LENGTH SHORTENED BY 30% FOR OXIDE ELECTRONS ONLY
bare R = 0.43090; capped R = 0.43090
NEGLECTED EFFECTS
photon energy = 1487 eV; power of energy law = 0.75
binding energies element, oxide = 99, 103 eV
kinetic energies element, oxide = 1388, 1384 eV
fractional length difference = 0.2162 %
energy difference: capped/bare ratio = 0.99760, thickness shift = -0.00236 nm
linear estimate of energy shift = -0.00235 nm
acceptance half-angle = 10 deg
mean cosine bare, capped = 0.81609, 0.81949
finite acceptance: capped/bare ratio = 0.99484, thickness shift = -0.00507 nm
transport lengths HfO2, SiO2, Si = [ 6. 30. 25.] nm
elastic scattering: capped/bare ratio = 1.05732, thickness shift = +0.05566 nm
standard error of elastic capped/bare ratio = 0.00143
LATERAL VARIATION (two equal areas)
cap thicknesses = [1. 3.] nm; oxide thicknesses = [1.  1.4] nm
patchy cap, uniform 1.2 nm oxide: d = 1.2000 nm
varying together: bare d = 1.1930 nm, capped d = 1.0941 nm
uncorrelated variation, capped: d = 1.1930 nm
COUNTING NOISE
bare element counts = 100000
thickness noise bare, capped = 0.00549, 0.00957 nm
noise growth factor = 1.7418
```
